# Full shot noise in subthreshold current does not identify tunnelling: test program

```python
# RESULT UNDER TEST
# For independent electrons, F = S/(2 e I) = coth(u/2) - D, with
# D = integral[T^2 (fs-fd)^2] / integral[T (fs-fd)], u = e V/(k temperature).
# T: transmission; fs, fd: source and drain occupations; I: current;
# S: one-sided low-frequency noise density; V: drain bias.
# Thus rare crossings at large u give F near 1 with or without tunnelling.
# Device energies are in eV from the source band edge, lengths in nm.
import numpy as np
from scipy.constants import e, h, hbar, k, m_e
from scipy.integrate import trapezoid, quad
from scipy.linalg import expm
from scipy.special import expit


def transport(energy, trans, mu_source, bias, thermal):
    """Return the current integral, Fano factor, deficit D and its bound."""
    fs = expit(-(energy - mu_source) / thermal)
    fd = expit(-(energy - mu_source + bias) / thermal)
    net = fs - fd
    current = trapezoid(trans * net, energy)
    power = trapezoid(trans * (fs * (1 - fs) + fd * (1 - fd))
                      + trans * (1 - trans) * net**2, energy)
    deficit = trapezoid((trans * net)**2, energy) / current
    return current, power / current, deficit, np.max(trans * net)


# Exact evolution of two finite leads joined by a weak link.
# Chain units: lead hopping = hbar = 1.
LEAD, LINK = 250, 0.6


def chain_rates(mu_source, mu_drain, thermal):
    """Growth rates of mean, variance and log<exp(transferred number)>."""
    lead = -(np.eye(LEAD, k=1) + np.eye(LEAD, k=-1))
    level, orbital = np.linalg.eigh(lead)
    size = 2 * LEAD
    ham, occ = np.zeros((size, size)), np.zeros((size, size))
    for start, mu in ((0, mu_source), (LEAD, mu_drain)):
        part = slice(start, start + LEAD)
        ham[part, part] = lead
        occ[part, part] = (orbital * expit(-(level - mu) / thermal)) @ orbital.T
    ham[LEAD - 1, LEAD] = ham[LEAD, LEAD - 1] = -LINK
    energies, states = np.linalg.eigh(ham)
    one = np.eye(size)
    right = np.diag((np.arange(size) >= LEAD).astype(float))
    times, data = (60.0, 110.0), []
    for time in times:
        evolve = (states * np.exp(-1j * energies * time)) @ states.T
        later = evolve[LEAD:].conj().T @ evolve[LEAD:]
        change = later - right
        mean = np.trace(change @ occ).real
        variance = np.trace(change @ occ @ change @ (one - occ)).real
        weight = (one + (np.e - 1) * later) @ (one + (1 / np.e - 1) * right)
        log_moment = np.linalg.slogdet(one - occ + occ @ weight)[1]
        data.append((mean, variance, log_moment))
    return (np.array(data[1]) - np.array(data[0])) / (times[1] - times[0])


wave = np.linspace(0, np.pi, 20001)
chain_e = -2 * np.cos(wave)
link_part = 4 * LINK**2 * np.sin(wave)**2
chain_t = link_part / ((1 - LINK**2)**2 + link_part)
exact = chain_rates(0.5, -0.5, 0.3)
cur, fano, _, _ = transport(chain_e, chain_t, 0.5, 1.0, 0.3)
fs = expit(-(chain_e - 0.5) / 0.3)
fd = expit(-(chain_e + 0.5) / 0.3)
log_rate = trapezoid(np.log1p(chain_t * (fs * (1 - fd) * (np.e - 1)
                     + fd * (1 - fs) * (1 / np.e - 1))), chain_e)
derived = np.array([cur, cur * fano, log_rate]) / (2 * np.pi)
# The tolerance covers the remaining finite-time transient.
assert np.allclose(exact, derived, rtol=0.01)
chain_fano, formula_fano = exact[1] / exact[0], fano

# Dilute chain: current and bias alone must fix the exponential moment.
dilute = chain_rates(-3.5, -4.4, 0.3)
back = np.exp(-0.9 / 0.3)
poisson_log = dilute[0] * ((np.e - 1) + back * (1 / np.e - 1)) / (1 - back)
assert np.isclose(dilute[2], poisson_log, rtol=0.01)


def transmission(energy, potential, step, mass):
    """Solve the discretized wave equation backward from the drain."""
    hop = hbar**2 / (2 * mass * m_e * (step * 1e-9)**2) / e
    ks = np.arccos(1 - (energy - potential[0]) / (2 * hop))
    kd = np.arccos(1 - (energy - potential[-1]) / (2 * hop))
    after, here = np.exp(1j * kd), np.ones(len(energy), dtype=complex)
    for value in potential[:0:-1]:
        after, here = here, (2 + (value - energy) / hop) * here - after
    incoming = (after - here * np.exp(-1j * ks)) / (2j * np.sin(ks))
    return np.sin(kd) / (np.sin(ks) * np.abs(incoming)**2)


# Independent analytic check on a smooth squared-sech barrier.
MASS = 0.19
test_e = np.array([0.10, 0.25, 0.40])
test_x = np.linspace(-15, 15, 601)
numeric_t = transmission(test_e, 0.3 / np.cosh(test_x / 1.5)**2, 0.05, MASS)
test_k = np.sqrt(2 * MASS * m_e * test_e * e) / hbar
sinh2 = np.sinh(np.pi * test_k * 1.5e-9)**2
strength = 8 * MASS * m_e * 0.3 * e * (1.5e-9)**2 / hbar**2
analytic_t = sinh2 / (sinh2 + np.cosh(np.pi / 2 * np.sqrt(strength - 1))**2)
assert np.allclose(numeric_t, analytic_t, rtol=0.005)

TEMP, BIAS, TOP, MU, DEGEN = 300.0, 0.30, 0.30, 0.05, 4
KT = k * TEMP / e
ENERGY = np.arange(1, 1800) * 0.0005


def barrier_transmission(length, top=TOP, bias=BIAS, mass=MASS, step=0.05):
    x = np.linspace(0, length, round(length / step) + 1)
    rise = top * (1 - np.cos(2 * np.pi * x / length)) / 2
    fall = top - (top + bias) * (1 + np.cos(2 * np.pi * x / length)) / 2
    return transmission(ENERGY, np.where(x < length / 2, rise, fall), step, mass)


def below_top(trans):
    net = expit(-(ENERGY - MU) / KT) - expit(-(ENERGY - MU + BIAS) / KT)
    flow = trans * net
    low = ENERGY <= TOP + 1e-9
    total = trapezoid(flow, ENERGY)
    share = trapezoid(flow[low], ENERGY[low]) / total
    return share, trapezoid(ENERGY * flow, ENERGY) / total - TOP


def swing(length, temperature):
    thermal = k * temperature / e
    logs = [np.log(transport(ENERGY, barrier_transmission(length, top=t),
                             MU, BIAS, thermal)[0])
            for t in (TOP - 0.005, TOP + 0.005)]
    return 10 * np.log(10) / (logs[0] - logs[1])


u = BIAS / KT
two_way = 1 / np.tanh(u / 2)
devices = {}
for name, length in (("long", 60.0), ("short", 8.0)):
    trans = barrier_transmission(length)
    integral, fano, deficit, bound = transport(ENERGY, trans, MU, BIAS, KT)
    assert np.isclose(fano, two_way - deficit, atol=1e-9)
    assert 0 <= deficit <= bound and fano > 0.99
    share, mean_energy = below_top(trans)
    low_t = barrier_transmission(length, bias=0.05)
    low_fano = transport(ENERGY, low_t, MU, 0.05, KT)[1]
    assert abs(low_fano - 1 / np.tanh(0.05 / (2 * KT))) < 0.01
    devices[name] = dict(length=length, current=DEGEN * e**2 / h * integral,
                         fano=fano, deficit=deficit, bound=bound, share=share,
                         mean=mean_energy, low=low_fano,
                         warm=swing(length, 300.0), cold=swing(length, 150.0))
long, short = devices["long"], devices["short"]
assert long["share"] < 0.2 and short["share"] > 0.9
assert abs(long["warm"] / (1000 * KT * np.log(10)) - 1) < 0.05
assert long["cold"] / long["warm"] < 0.55
assert short["cold"] / short["warm"] > 0.8
fine = transport(ENERGY, barrier_transmission(8.0, step=0.025), MU, BIAS, KT)
assert np.isclose(DEGEN * e**2 / h * fine[0], short["current"], rtol=0.01)

# A classical step barrier contains no tunnelling at all.
over = np.linspace(TOP, TOP + 1.0, 20001)
classic = transport(over, np.ones_like(over), MU, BIAS, KT)
boltz = np.exp(-(TOP - MU) / KT)
assert np.isclose(classic[0], KT * boltz, rtol=0.001)
assert np.isclose(classic[2], boltz / 2, rtol=0.001)

# Cases in which crossings are not rare.
filled = np.linspace(-0.1, 1.0, 20001)
open_fano = transport(filled, np.ones_like(filled), 0.0, BIAS, KT)[1]
wide = np.linspace(-2, 2, 40001)
half_fano = transport(wide, np.full_like(wide, 0.5), 0.0, BIAS, KT)[1]
assert np.isclose(half_fano, 1 / u + 0.5 * two_way, rtol=1e-5)
assert open_fano < 0.5

# Random walkers: enter at site 1, leave at 0 (back) or 3 (through).
rng = np.random.default_rng(7)
WINDOWS, PER_WINDOW = 20000, 60
count = WINDOWS * PER_WINDOW
site, dwell = np.ones(count, dtype=int), np.zeros(count)
active = np.arange(count)
while len(active):
    site[active] += 2 * rng.integers(0, 2, len(active)) - 1
    dwell[active] += 0.05
    active = active[(site[active] > 0) & (site[active] < 3)]
through = site == 3
walk_fano = []
for emitted in (rng.uniform(0, count, count), np.arange(count) + 0.5):
    bins = ((emitted + dwell)[through] / PER_WINDOW).astype(int)
    hits = np.bincount(bins, minlength=WINDOWS)[:WINDOWS]
    walk_fano.append(hits.var() / hits.mean())
walk_pass = through.mean()
# From site 1 an unbiased walk reaches 3 before 0 with probability 1/3.
assert abs(walk_pass - 1 / (1 + 2)) < 0.005
# Five standard errors of a variance estimated from 20000 windows.
assert abs(walk_fano[0] - 1) < 0.05
assert abs(walk_fano[1] - (1 - walk_pass)) < 0.05

# Telegraph noise from the two-state rate equation.
up, down, freq, dt = 0.4, 0.6, 0.3, 0.005
rates = np.array([[-up, down], [up, -down]])
propagate = expm(rates * dt)
filled_prob = up / (up + down)
state, covariance = np.array([0.0, 1.0]), []
for _ in range(5001):
    covariance.append(filled_prob * (state[1] - filled_prob))
    state = propagate @ state
lag = np.arange(5001) * dt
spectrum = 4 * trapezoid(np.array(covariance)
                         * np.cos(2 * np.pi * freq * lag), lag)
life = 1 / (up + down)
lorentz = (4 * filled_prob * (1 - filled_prob) * life
           / (1 + (2 * np.pi * freq * life)**2))
assert np.isclose(spectrum, lorentz, rtol=0.001)

# Sizes of neglected effects, using rough typical inputs.
# The pass factor takes FREE_PATH as the mean path between reversals of
# direction and assumes no return from beyond the kT layer.
TRAP_STEP, TRAP_TIME, FREE_PATH, GAP, HEAVY = 0.10, 1e-3, 10.0, 1.1, 0.55
speed = np.sqrt(2 * KT * e / (np.pi * MASS * m_e))
thermal_speed = np.sqrt(KT * e / (MASS * m_e))
speed_num = thermal_speed * (quad(lambda v: v * np.exp(-v*v/2), 0, 12)[0]
                             / quad(lambda v: np.exp(-v*v/2), 0, 12)[0])
assert np.isclose(speed, speed_num, rtol=1e-6)
for d in devices.values():
    white = 2 * e * d["current"]
    trap_zero = (TRAP_STEP * d["current"])**2 * TRAP_TIME
    d["clear"] = np.sqrt(trap_zero / (0.01 * white) - 1) / (2*np.pi*TRAP_TIME)
    d["present"] = d["current"] / e * d["length"] * 1e-9 / speed
    d["layer"] = d["length"]/(2*np.pi)*np.arccos(1 - 2*KT/(TOP + BIAS))
    d["pass"] = FREE_PATH / (FREE_PATH + d["layer"])
    d["field"] = 10 * np.pi * (TOP + BIAS) / d["length"]
heavy_t = barrier_transmission(8.0, mass=HEAVY)
heavy = transport(ENERGY, heavy_t, MU, BIAS, KT)
heavy_share = below_top(heavy_t)[0]
assert GAP > TOP + BIAS

print(f"Inputs: {TEMP:.0f} K, bias {BIAS:.2f} V, mass {MASS:.2f} m0, g {DEGEN}")
print(f"Band edge to Fermi level {MU:.2f} eV, to barrier top {TOP:.2f} eV")
print(f"kT {1000*KT:.3f} meV; u {u:.3f}; coth(u/2)-1 {two_way-1:.3e}")
print(f"Chain F: evolution {chain_fano:.4f}, formula {formula_fano:.4f}")
print(f"Dilute chain log-moment / Poisson value {dilute[2]/poisson_log:.4f}")
print(f"Classical barrier current {DEGEN*e**2/h*classic[0]*1e9:.4f} nA")
print(f"Classical barrier F {classic[1]:.6f}, D {classic[2]:.3e}")
for name, d in devices.items():
    print(f"{name}: barrier length {d['length']:.0f} nm")
    print(f"{name}: current {d['current']*1e9:.4f} nA")
    print(f"{name}: noise S {2*e*d['current']*d['fano']:.3e} A^2/Hz")
    print(f"{name}: F {d['fano']:.6f}, D {d['deficit']:.3e}")
    print(f"{name}: upper bound on D {d['bound']:.3e}")
    print(f"{name}: current below barrier top {100*d['share']:.2f} %")
    print(f"{name}: mean energy from top {1000*d['mean']:.1f} meV")
    print(f"{name}: F at 0.05 V {d['low']:.5f}")
    print(f"{name}: swing at 300 K {d['warm']:.2f} mV/decade")
    print(f"{name}: swing at 150 K {d['cold']:.2f} mV/decade")
    print(f"{name}: swing ratio 150 K/300 K {d['cold']/d['warm']:.3f}")
    print(f"{name}: trap noise is 1% of 2eI at {d['clear']/1000:.1f} kHz")
    print(f"{name}: rough mean carriers present {d['present']:.2e}")
    print(f"{name}: kT layer {d['layer']:.2f} nm, pass factor {d['pass']:.3f}")
    print(f"{name}: peak field {d['field']:.2f} MV/cm")
print(f"coth(u/2) at 0.05 V {1/np.tanh(0.05/(2*KT)):.5f}")
print(f"Barrier 0.10 eV below Fermi level: F {open_fano:.4f}")
print(f"Constant T = 0.5, filled window: F {half_fano:.4f}")
print(f"Random walk: pass probability {walk_pass:.4f}")
print(f"Random walk F: Poisson {walk_fano[0]:.3f}, regular {walk_fano[1]:.3f}")
print(f"Short, mass {HEAVY:.2f} m0: current {DEGEN*e**2/h*heavy[0]*1e9:.4f} nA")
print(f"Short, heavy mass: F {heavy[1]:.6f}, below top {100*heavy_share:.2f} %")
print(f"Rough trap: step {100*TRAP_STEP:.0f} %, time {1000*TRAP_TIME:.0f} ms")
print("Rough trap: filled half of the time")
print(f"Rough path between reversals {FREE_PATH:.0f} nm; rough gap {GAP:.1f} eV")
print(f"Gap minus total band drop {GAP-TOP-BIAS:.2f} eV")
print(f"Thermal injection speed {speed/1000:.1f} km/s")
print("no test failed")
```

It prints:

```
Inputs: 300 K, bias 0.30 V, mass 0.19 m0, g 4
Band edge to Fermi level 0.05 eV, to barrier top 0.30 eV
kT 25.852 meV; u 11.605; coth(u/2)-1 1.825e-05
Chain F: evolution 0.7009, formula 0.7009
Dilute chain log-moment / Poisson value 0.9992
Classical barrier current 0.2529 nA
Classical barrier F 0.999987, D 3.156e-05
long: barrier length 60 nm
long: current 0.2673 nA
long: noise S 8.564e-29 A^2/Hz
long: F 0.999995, D 2.372e-05
long: upper bound on D 3.892e-05
long: current below barrier top 15.48 %
long: mean energy from top 22.9 meV
long: F at 0.05 V 1.33795
long: swing at 300 K 59.78 mV/decade
long: swing at 150 K 30.02 mV/decade
long: swing ratio 150 K/300 K 0.502
long: trap noise is 1% of 2eI at 145.4 kHz
long: rough mean carriers present 8.11e-04
long: kT layer 3.99 nm, pass factor 0.715
long: peak field 0.31 MV/cm
short: barrier length 8 nm
short: current 10.1436 nA
short: noise S 3.250e-27 A^2/Hz
short: F 0.999743, D 2.748e-04
short: upper bound on D 3.925e-04
short: current below barrier top 98.33 %
short: mean energy from top -172.2 meV
short: F at 0.05 V 1.33786
short: swing at 300 K 101.37 mV/decade
short: swing at 150 K 103.41 mV/decade
short: swing ratio 150 K/300 K 1.020
short: trap noise is 1% of 2eI at 895.5 kHz
short: rough mean carriers present 4.10e-03
short: kT layer 0.53 nm, pass factor 0.949
short: peak field 2.36 MV/cm
coth(u/2) at 0.05 V 1.33797
Barrier 0.10 eV below Fermi level: F 0.2520
Constant T = 0.5, filled window: F 0.5862
Random walk: pass probability 0.3337
Random walk F: Poisson 0.988, regular 0.671
Short, mass 0.55 m0: current 0.9428 nA
Short, heavy mass: F 0.999991, below top 80.60 %
Rough trap: step 10 %, time 1 ms
Rough trap: filled half of the time
Rough path between reversals 10 nm; rough gap 1.1 eV
Gap minus total band drop 0.50 eV
Thermal injection speed 123.4 km/s
no test failed
```
